# Choosing the displacement for a Hessian from noisy forces: verification in Python

```python
"""Optimum step of a central-difference Hessian element with noisy forces.

Result under test: with force noise of size eps and |F'''| = M, the bound
    B(h) = eps/h + M h^2/6
is smallest at h* = (3 eps/M)^(1/3), where B = 3 eps/(2 h*).
For independent random noise of standard deviation eps, the mean square
error has its minimum at the same h*.
h: one-sided displacement; F = -V': force; K = V'': curvature.
Units: angstrom and eV unless a name says otherwise.
The Morse well is a rough model of a Ti adatom on a rigid substrate.
HF is computed with RHF/cc-pVDZ as a check on a real molecule.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, lib

lib.num_threads(1)

# ---------- inputs ----------
eps = 0.001            # eV/angstrom
M = 100.0              # eV/angstrom^4
a = 1.1                # 1/angstrom, Morse range parameter
temperature = 900.0    # K
mass_u = 47.87         # atomic mass of Ti
depth = M / (14 * a**4)

# ---------- derivatives of the Morse well, symbolically ----------
x = sp.symbols("x", real=True)
well = depth * (1 - sp.exp(-a * x))**2
derivative = {n: float(sp.diff(well, x, n).subs(x, 0)) for n in (2, 4, 6)}
K = derivative[2]
assert abs(derivative[4] - M) < 1e-9 * M


def force(pos):
    return -2 * depth * a * (np.exp(-a * pos) - np.exp(-2 * a * pos))


def estimate(h, noise_plus=0.0, noise_minus=0.0):
    return -((force(h) + noise_plus) - (force(-h) + noise_minus)) / (2 * h)


def worst_error(h):
    corners = itertools.product((-eps, eps), repeat=2)
    return max(abs(estimate(h, p, m) - K) for p, m in corners)


def best_step(function):
    return minimize_scalar(function, bounds=(0.005, 0.1), method="bounded",
                           options={"xatol": 1e-8})


# ---------- worst-case optimum from actual forces ----------
h_opt = (3 * eps / M)**(1 / 3)
bound_min = 1.5 * eps / h_opt
search = best_step(worst_error)
assert abs(search.x / h_opt - 1) < 1e-3    # next Taylor term shifts it slightly
assert abs(search.fun / bound_min - 1) < 1e-3
penalty = {}
for s in (0.5, 2.0):
    penalty[s] = worst_error(s * h_opt) / worst_error(h_opt)
    assert abs(penalty[s] - (2 / s + s**2) / 3) < 5e-3

# ---------- random noise ----------
rng = np.random.default_rng(7)
noise_a, noise_b = rng.normal(0, eps, (2, 400000))


def mean_square(h):
    return np.mean((estimate(h, noise_a, noise_b) - K)**2)


def linear_sum(h):
    return np.std(estimate(h, noise_a, noise_b)) + abs(estimate(h) - K)


random_search = best_step(mean_square)
rms_min = np.sqrt(random_search.fun)
assert abs(random_search.x / h_opt - 1) < 5e-3
assert abs(rms_min / (np.sqrt(3) / 2 * eps / h_opt) - 1) < 1e-2
linear_search = best_step(linear_sum)
h_linear = (3 * eps / (np.sqrt(2) * M))**(1 / 3)
assert abs(linear_search.x / h_linear - 1) < 5e-3


# ---------- soft modes: least favourable sign of F''' ----------
def lowest_soft_estimate(true_curvature, h):
    def soft_force(pos):
        return -true_curvature * pos + M * pos**3 / 6
    corners = itertools.product((-eps, eps), repeat=2)
    return min(-((soft_force(h) + p) - (soft_force(-h) + m)) / (2 * h)
               for p, m in corners)


assert lowest_soft_estimate(0.95 * bound_min, h_opt) < 0
assert lowest_soft_estimate(1.05 * bound_min, h_opt) > 0

# ---------- frequencies ----------
mass = mass_u * const.atomic_mass
to_si = const.e / const.angstrom**2          # eV/angstrom^2 to N/m


def omega(curvature):
    return np.sqrt(curvature * to_si / mass)


def wavenumber(curvature):
    return omega(curvature) / (2 * np.pi * const.c * 100)


freq_error = omega(K + worst_error(h_opt)) / omega(K) - 1
assert abs(freq_error - bound_min / (2 * K)) < 1e-4

# ---------- sizes of neglected effects ----------
next_term = derivative[6] * h_opt**4 / 120
leading_term = M * h_opt**2 / 6
truncation = estimate(h_opt) - K
assert abs((truncation - leading_term) / next_term - 1) < 0.05
kT = const.k * temperature / const.e
boltzmann_integral = quad(
    lambda p: np.exp(-depth * (1 - np.exp(-a * p))**2 / kT),
    -1.0, 3.0, points=[0.0], epsabs=1e-12, limit=200)[0]
anharmonic = boltzmann_integral / np.sqrt(2 * np.pi * kT / K) - 1
assert abs(np.log1p(anharmonic) - kT / (2 * depth)) < (kT / depth)**2
quantum_u = const.hbar * omega(K) / (const.k * temperature)
quantum_ratio = quantum_u * np.sum(np.exp(-quantum_u * (np.arange(2000) + 0.5)))
assert abs(quantum_ratio - (1 - quantum_u**2 / 24)) < 0.002 * quantum_u**4
pair_hessian = K * to_si / mass * np.array([[1.0, -1.0], [-1.0, 1.0]])
pair_rise = np.sqrt(np.linalg.eigvalsh(pair_hessian)[-1]) / omega(K) - 1
thermal_rms = np.sqrt(kT / K)

# ---------- HF molecule: forces against the analytic Hessian ----------
hartree = const.physical_constants["Hartree energy in eV"][0]
bohr = const.physical_constants["Bohr radius"][0] / const.angstrom
bond = 0.90


def solve_hf(shift):
    molecule = gto.M(atom=[["F", (0, 0, 0)], ["H", (0, 0, (bond + shift) / bohr)]],
                     unit="Bohr", basis="cc-pvdz", verbose=0)
    field = scf.RHF(molecule)
    field.conv_tol = 1e-12
    field.conv_tol_grad = 1e-7
    field.kernel()
    assert field.converged
    return field


def hf_force(shift):
    gradient = solve_hf(shift).nuc_grad_method().kernel()
    return -gradient[1, 2] * hartree / bohr


hf_K = solve_hf(0.0).Hessian().kernel()[1, 1, 2, 2] * hartree / bohr**2
d = 0.03
f_p1, f_m1, f_p2, f_m2 = [hf_force(s) for s in (d, -d, 2 * d, -2 * d)]
hf_third = (f_p2 - 2 * f_p1 + 2 * f_m1 - f_m2) / (2 * d**3)
hf_trunc_1 = -(f_p1 - f_m1) / (2 * d) - hf_K
hf_trunc_2 = -(f_p2 - f_m2) / (4 * d) - hf_K
assert abs(hf_trunc_1 / (-hf_third * d**2 / 6) - 1) < 0.03
assert abs(hf_trunc_2 / hf_trunc_1 - 4) < 0.12
hf_step = (3 * eps / abs(hf_third))**(1 / 3)


def hf_worst_error(h):
    return eps / h + abs(-(hf_force(h) - hf_force(-h)) / (2 * h) - hf_K)


hf_best = hf_worst_error(hf_step)
hf_carried = hf_worst_error(h_opt)
assert hf_best < hf_worst_error(hf_step / 1.5)
assert hf_best < hf_worst_error(hf_step * 1.5)
assert hf_step < h_opt and hf_carried > hf_best

# ---------- output ----------
print(f"Force noise: {eps:.4f} eV/A")
print(f"Magnitude of third force derivative: {M:.1f} eV/A^4")
print(f"Cube of optimum step, 3 eps/M: {3 * eps / M:.2e} A^3")
print(f"Optimum step, formula: {h_opt:.5f} A = {h_opt / 10:.6f} nm")
print(f"Optimum step, search on Morse forces: {search.x:.5f} A")
print(f"Noise part at optimum: {eps / h_opt:.5f} eV/A^2")
print(f"Truncation part at optimum: {leading_term:.5f} eV/A^2")
print(f"Smallest worst-case error, formula: {bound_min:.5f} eV/A^2")
print(f"Smallest worst-case error, search: {search.fun:.5f} eV/A^2")
print("Morse table: step (A), noise, truncation, total (eV/A^2)")
for h in (0.005, 0.01, 0.02, h_opt, 0.05, 0.1):
    print(f"  {h:.4f}  {eps / h:.4f}  {estimate(h) - K:.4f}  {worst_error(h):.4f}")
print(f"Error ratio at half the optimum step: {penalty[0.5]:.3f}")
print(f"Error ratio at twice the optimum step: {penalty[2.0]:.3f}")
print(f"Optimum step, random noise, mean square: {random_search.x:.4f} A")
print(f"Smallest rms error, random noise: {rms_min:.4f} eV/A^2")
print(f"Optimum step, rms noise plus truncation: {linear_search.x:.4f} A")
print(f"Morse range parameter: {a:.2f} 1/A")
print(f"Morse depth: {depth:.3f} eV")
print(f"Morse curvature: {K:.3f} eV/A^2")
print(f"Adatom mass: {mass_u:.2f} u")
print(f"Adatom wavenumber: {wavenumber(K):.1f} cm^-1")
print(f"Relative curvature error at optimum: {100 * bound_min / K:.3f} %")
print(f"Relative frequency error at optimum: {100 * freq_error:.3f} %")
print(f"Soft-mode floor, single coordinate: {wavenumber(bound_min):.1f} cm^-1")
print(f"Next Taylor term / leading one: {100 * next_term / leading_term:.4f} %")
print(f"Growth temperature: {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"Harmonic thermal rms displacement: {thermal_rms:.4f} A")
print(f"Anharmonic change of partition integral: {100 * anharmonic:+.3f} %")
print(f"Quantum change of partition function: {100 * (quantum_ratio - 1):+.3f} %")
print(f"Frequency rise, one free Ti partner: {100 * pair_rise:.1f} %")
print(f"HF bond length, RHF/cc-pVDZ: {bond:.2f} A")
print(f"HF analytic curvature: {hf_K:.3f} eV/A^2")
print(f"HF third force derivative, four-force estimate: {hf_third:.0f} eV/A^4")
print(f"HF truncation error at {d:.2f} A: {hf_trunc_1:.4f} eV/A^2")
print(f"HF truncation error at {2 * d:.2f} A: {hf_trunc_2:.4f} eV/A^2")
print(f"HF optimum step, from four-force estimate: {hf_step:.4f} A")
print(f"HF worst-case error at its optimum: {hf_best:.4f} eV/A^2")
print(f"HF worst-case error at adatom step: {hf_carried:.4f} eV/A^2")
print("all good")
```

It prints:

```
Force noise: 0.0010 eV/A
Magnitude of third force derivative: 100.0 eV/A^4
Cube of optimum step, 3 eps/M: 3.00e-05 A^3
Optimum step, formula: 0.03107 A = 0.003107 nm
Optimum step, search on Morse forces: 0.03107 A
Noise part at optimum: 0.03218 eV/A^2
Truncation part at optimum: 0.01609 eV/A^2
Smallest worst-case error, formula: 0.04827 eV/A^2
Smallest worst-case error, search: 0.04828 eV/A^2
Morse table: step (A), noise, truncation, total (eV/A^2)
  0.0050  0.2000  0.0004  0.2004
  0.0100  0.1000  0.0017  0.1017
  0.0200  0.0500  0.0067  0.0567
  0.0311  0.0322  0.0161  0.0483
  0.0500  0.0200  0.0417  0.0617
  0.1000  0.0100  0.1671  0.1771
Error ratio at half the optimum step: 1.417
Error ratio at twice the optimum step: 1.668
Optimum step, random noise, mean square: 0.0311 A
Smallest rms error, random noise: 0.0278 eV/A^2
Optimum step, rms noise plus truncation: 0.0277 A
Morse range parameter: 1.10 1/A
Morse depth: 4.879 eV
Morse curvature: 11.806 eV/A^2
Adatom mass: 47.87 u
Adatom wavenumber: 259.0 cm^-1
Relative curvature error at optimum: 0.409 %
Relative frequency error at optimum: 0.204 %
Soft-mode floor, single coordinate: 16.6 cm^-1
Next Taylor term / leading one: 0.0259 %
Growth temperature: 900 K, kT = 0.07756 eV
Harmonic thermal rms displacement: 0.0810 A
Anharmonic change of partition integral: +0.815 %
Quantum change of partition function: -0.711 %
Frequency rise, one free Ti partner: 41.4 %
HF bond length, RHF/cc-pVDZ: 0.90 A
HF analytic curvature: 70.168 eV/A^2
HF third force derivative, four-force estimate: -3555 eV/A^4
HF truncation error at 0.03 A: 0.5287 eV/A^2
HF truncation error at 0.06 A: 2.1285 eV/A^2
HF optimum step, from four-force estimate: 0.0094 A
HF worst-case error at its optimum: 0.1582 eV/A^2
HF worst-case error at adatom step: 0.5994 eV/A^2
all good
```
